# Why 37 percent of 10 nm pads can lack a nucleus: a program that tests the result

```python
"""Empty fraction of isolated square pads under random nucleation.

Result under test: for independent point nuclei of mean density n, a pad
of side L and area A = L^2 is empty with probability exp(-n*A).
For n = 1e12 cm^-2 and L = 10 nm this is 1/e, about 37 percent.

Symbols: lam = n*A, mean nuclei per pad; rate = nuclei per area and cycle;
margin = width of an edge strip; radius = island radius;
exclusion = least distance between the centres of two nuclei.
Lengths are in nm inside the program. The parameters are round,
illustrative values, not data for a particular process.
"""
import math
import numpy as np
from scipy import constants, integrate, stats

rng = np.random.default_rng(2718)
nm_per_cm = constants.centi / constants.nano

density_cm = 1e12
side = 10.0
rate_cm = 1e10
margin = 1.0
radius = 2.0
exclusion = 2.0
sites = 100
density_spread = 0.30
side_spread = 1.0
target_empty = 1e-3
sample_pads = 1000

density = density_cm / nm_per_cm**2
area = side**2
area_cm = area / nm_per_cm**2
lam = density_cm * area_cm
p_empty = math.exp(-lam)
poisson = [lam**k * math.exp(-lam) / math.factorial(k) for k in range(3)]

# Random points on a wide surface carrying pads at a pitch of 20 nm.
grid = 500
pitch = 20.0
pads = grid**2


def throw_points(point_density):
    """Return pad index and offsets from the pad centre for each point."""
    number = round(point_density * (grid * pitch)**2)
    xy = rng.random((2, number)) * grid
    cell = np.floor(xy).astype(int)
    offset = np.abs(xy - cell - 0.5) * pitch
    return cell[0] * grid + cell[1], offset


def count_on_pads(index, keep):
    return np.bincount(index[keep], minlength=pads)


index, offset = throw_points(density)
reach = offset.max(axis=0)
counts = count_on_pads(index, reach <= side / 2)
sim_empty = np.mean(counts == 0)
for k in range(3):
    assert abs(np.mean(counts == k) - poisson[k]) < 0.004

# Scatter of the empty fraction between groups of inspected pads.
scatter = math.sqrt(p_empty * (1 - p_empty) / sample_pads)
group_means = (counts == 0).reshape(-1, sample_pads).mean(axis=1)
sim_scatter = group_means.std(ddof=1)
assert abs(sim_scatter / scatter - 1) < 0.20

# Inactive edge strip: the same points, with those in the strip removed.
p_dead_edge = math.exp(-density * (side - 2 * margin)**2)
dead_counts = count_on_pads(index, reach <= side / 2 - margin)
sim_dead_edge = np.mean(dead_counts == 0)
assert abs(sim_dead_edge - p_dead_edge) < 0.004

# Islands centred outside a marked square may reach into it.
p_untouched = math.exp(-density * (area + 4 * side * radius
                                   + math.pi * radius**2))
gap = np.maximum(offset - side / 2, 0)
touch_counts = count_on_pads(index, np.hypot(gap[0], gap[1]) <= radius)
sim_untouched = np.mean(touch_counts == 0)
assert abs(sim_untouched - p_untouched) < 0.004

# Edge strip with twice the density: thin the interior of a denser set.
strip_area = area - (side - 2 * margin)**2
p_live_edge = math.exp(-density * (area + strip_area))
index2, offset2 = throw_points(2 * density)
reach2 = offset2.max(axis=0)
kept = (reach2 > side / 2 - margin) | (rng.random(reach2.size) < 0.5)
live_counts = count_on_pads(index2, kept & (reach2 <= side / 2))
sim_live_edge = np.mean(live_counts == 0)
assert abs(sim_live_edge - p_live_edge) < 0.004

# Finite number of sites, and the leading correction to the logarithm.
p_sites = (1 - lam / sites)**sites
for m in (100, 1000, 10000):
    log_shift = m * math.log1p(-lam / m) + lam
    assert abs(log_shift / (-lam**2 / (2 * m)) - 1) < 1.0 / m

# Nucleation cycle by cycle, with a constant rate.
hits_per_pad = rate_cm * area_cm
cycles_to_density = round(density_cm / rate_cm)
cycles_target = math.ceil(math.log(1 / target_empty) / hits_per_pad)
mean_delay = 1 / (1 - math.exp(-hits_per_pad))
delay_pads = 200000
occupied = np.zeros(delay_pads, dtype=bool)
empty_history = [1.0]
for cycle in range(2500):
    hits = rng.integers(0, delay_pads, round(hits_per_pad * delay_pads))
    occupied[hits] = True
    empty_history.append(1 - np.count_nonzero(occupied) / delay_pads)
sim_delay = sum(empty_history)
sim_target = empty_history[cycles_target]
assert abs(empty_history[cycles_to_density] - p_empty) < 0.005
assert abs(sim_target - target_empty) < 0.0003
assert abs(sim_delay - mean_delay) < 1.2
density_target = math.log(1 / target_empty) / area_cm

# Exclusion: attempts needed on a wide surface to reach density n.
blocked = math.pi * exclusion**2
attempts = -math.log(1 - blocked * density) / blocked
p_exclusion = math.exp(-attempts * area)
box = 200.0
wanted = round(density * box**2)
total_attempts = 0
runs = 60
for run in range(runs):
    placed = np.empty((wanted, 2))
    number = 0
    while number < wanted:
        trial = rng.random(2) * box
        total_attempts += 1
        delta = np.abs(placed[:number] - trial)
        delta = np.minimum(delta, box - delta)
        if not np.any((delta**2).sum(axis=1) < exclusion**2):
            placed[number] = trial
            number += 1
sim_attempts = total_attempts / (runs * box**2)
assert abs(sim_attempts / attempts - 1) < 0.01

# Spread of density (gamma law) and of side (normal law), by quadrature.
variance = density_spread**2
gamma_law = stats.gamma(1 / variance, scale=variance)
p_density_spread = integrate.quad(
    lambda u: gamma_law.pdf(u) * math.exp(-lam * u), 0, 6)[0]
approx_density = p_empty * (1 + lam**2 * variance / 2)
assert abs(p_density_spread - approx_density) < 0.002
normal_law = stats.norm(side, side_spread)
p_side_spread = integrate.quad(
    lambda s: normal_law.pdf(s) * math.exp(-density * s**2),
    side - 8 * side_spread, side + 8 * side_spread)[0]
approx_side = p_empty * (1 + (2 * lam**2 - lam) * (side_spread / side)**2)
assert abs(p_side_spread - approx_side) < 0.001

assert round(100 * p_empty) == 37


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


def percent(label, value):
    show(label, f"{100 * value:.2f}", "percent")


show("Nucleus density", f"{density_cm:.2e}", "cm^-2")
show("Pad side", f"{side:.1f}", "nm")
show("Pad area", f"{area_cm:.2e}", "cm^2")
show("Mean nuclei per pad", f"{lam:.3f}")
percent("Pads with 0 nuclei, formula", p_empty)
percent("Pads with 0 nuclei, random points", sim_empty)
show("Pads in random-point test", pads)
percent("Pads with 1 nucleus", poisson[1])
percent("Pads with 2 nuclei", poisson[2])
percent("Pads with 3 or more nuclei", 1 - sum(poisson))
show("Pads in one inspected sample", sample_pads)
percent("Standard deviation of empty fraction, formula", scatter)
percent("Same, random points", sim_scatter)
show("Nucleation rate", f"{rate_cm:.2e}", "cm^-2 per cycle")
show("Mean new nuclei per pad and cycle", f"{hits_per_pad:.4f}")
show("Cycles to reach the stated density", cycles_to_density)
show("Mean cycle of first nucleus, formula", f"{mean_delay:.1f}")
show("Same, cycle-by-cycle test", f"{sim_delay:.1f}")
percent("Target empty fraction", target_empty)
show("Cycles to reach target", cycles_target)
percent("Empty at that cycle, cycle-by-cycle test", sim_target)
show("Density needed for target", f"{density_target:.2e}", "cm^-2")
percent("Empty if density is halved", math.exp(-lam / 2))
percent("Empty if density is doubled", math.exp(-2 * lam))
show("Edge strip width", f"{margin:.1f}", "nm")
percent("Empty with inactive edge strip, formula", p_dead_edge)
percent("Same, random points", sim_dead_edge)
percent("Empty with doubly active edge strip, formula", p_live_edge)
percent("Same, random points", sim_live_edge)
show("Island radius", f"{radius:.1f}", "nm")
percent("Untouched if not isolated, formula", p_untouched)
percent("Same, random points", sim_untouched)
show("Exclusion distance", f"{exclusion:.1f}", "nm")
show("Attempt density, formula", f"{attempts * nm_per_cm**2:.3e}", "cm^-2")
show("Same, sequential placement",
     f"{sim_attempts * nm_per_cm**2:.3e}", "cm^-2")
percent("Empty with exclusion", p_exclusion)
percent("Relative density spread", density_spread)
percent("Empty with density spread, quadrature", p_density_spread)
percent("Same, second-order formula", approx_density)
show("Standard deviation of pad side", f"{side_spread:.1f}", "nm")
percent("Empty with side spread, quadrature", p_side_spread)
percent("Same, second-order formula", approx_side)
show("Sites per pad", sites)
percent("Empty with finite sites", p_sites)
print("no test failed")
```

Running it gives:

```
Nucleus density: 1.00e+12 cm^-2
Pad side: 10.0 nm
Pad area: 1.00e-12 cm^2
Mean nuclei per pad: 1.000
Pads with 0 nuclei, formula: 36.79 percent
Pads with 0 nuclei, random points: 36.80 percent
Pads in random-point test: 250000
Pads with 1 nucleus: 36.79 percent
Pads with 2 nuclei: 18.39 percent
Pads with 3 or more nuclei: 8.03 percent
Pads in one inspected sample: 1000
Standard deviation of empty fraction, formula: 1.52 percent
Same, random points: 1.54 percent
Nucleation rate: 1.00e+10 cm^-2 per cycle
Mean new nuclei per pad and cycle: 0.0100
Cycles to reach the stated density: 100
Mean cycle of first nucleus, formula: 100.5
Same, cycle-by-cycle test: 100.3
Target empty fraction: 0.10 percent
Cycles to reach target: 691
Empty at that cycle, cycle-by-cycle test: 0.09 percent
Density needed for target: 6.91e+12 cm^-2
Empty if density is halved: 60.65 percent
Empty if density is doubled: 13.53 percent
Edge strip width: 1.0 nm
Empty with inactive edge strip, formula: 52.73 percent
Same, random points: 52.70 percent
Empty with doubly active edge strip, formula: 25.67 percent
Same, random points: 25.76 percent
Island radius: 2.0 nm
Untouched if not isolated, formula: 14.58 percent
Same, random points: 14.57 percent
Exclusion distance: 2.0 nm
Attempt density, formula: 1.069e+12 cm^-2
Same, sequential placement: 1.066e+12 cm^-2
Empty with exclusion: 34.35 percent
Relative density spread: 30.00 percent
Empty with density spread, quadrature: 38.38 percent
Same, second-order formula: 38.44 percent
Standard deviation of pad side: 1.0 nm
Empty with side spread, quadrature: 37.15 percent
Same, second-order formula: 37.16 percent
Sites per pad: 100
Empty with finite sites: 36.60 percent
no test failed
```
